# Threshold-Ionization Mass Spectrometry: Separating Radicals from Parents at Finite Energy Resolution

## Two sources of one ion

Send electrons of exactly 15 eV through a mixture of ground-state oxygen atoms and oxygen molecules, and set the mass filter to O⁺. Making O⁺ from a free atom costs about 14 eV. Making it from O₂ costs about 19 eV, because the bond must be broken as well. The 15 eV electrons can pay the first price but not the second, so every O⁺ ion comes from an atom. At 25 eV both sources contribute, and the mass filter cannot tell them apart.

The separation is thus made by energy in the ionizer, before the mass filter acts. For a radical R and a parent RX the two reactions are

\[
\mathrm{R}+e\to \mathrm{R}^++2e,\qquad
\mathrm{RX}+e\to \mathrm{R}^++\mathrm{X}+2e .
\]

The first opens at the ionization energy \(A_R\). The lowest final energy of the second is reached by dissociating RX into ground-state fragments and then ionizing R. Total energy does not depend on the route, so

\[
A_P=A_R+D_0,
\]

where \(D_0\) is the bond energy measured from the lowest vibrational level. The clean window is as wide as the broken bond is strong.

For oxygen, frozen-core second-order perturbation theory on an unrestricted Hartree–Fock reference (UMP2, cc-pVTZ basis) gives \(A_R=13.25\) eV and a well depth of 5.45 eV. A parabola through three O₂ energies gives a vibrational quantum of 0.177 eV. Subtracting half of it leaves \(D_0=5.36\) eV, hence \(A_P=18.61\) eV. These values omit higher-order correlation and relativity, and they are not converged in the basis: cc-pVQZ gives \(A_R=13.40\) eV, a well depth of 5.60 eV, \(D_0\approx5.51\) eV and \(A_P\approx18.9\) eV. The vibrational quantum becomes 0.180 eV with a finer fit at the minimum, and the measured level spacing is about 0.193 eV. The cc-pVTZ numbers are kept below as model parameters, not as predictions to 0.01 eV.

A third reaction narrows the window: \(\mathrm{O_2}+e\to\mathrm{O}^++\mathrm{O}^-+e\). The second fragment binds an electron, so the cost falls by the electron affinity of O. This is 1.42 eV in UMP2 with the aug-cc-pVTZ basis (1.49 eV with aug-cc-pVQZ; the measured value is 1.46 eV), and the ion-pair threshold in the model is 17.20 eV. The channel is left out of the basic formula and sized below.

## From cross sections to contamination

Near threshold, take both cross sections as linear: \(\sigma=a(E-A)\) for \(E>A\), and zero below. For a thin target, the ion signal is proportional to electron current, density and cross section. Let \(n_R,n_P\) be the densities in the ionizer, and assume that ions from both sources are collected equally well.

Real electrons have a spread of energies. Write

\[
E=E_0+\varepsilon+\eta .
\]

Here \(E_0\) is the setting, meaning the energy of an electron emitted at rest; \(\varepsilon\ge0\) is the energy with which it left the filament; and \(\eta\) is a Gaussian instrumental error of mean zero and standard deviation \(s\). Let \(F(t)\) be the average of the positive part of \(t+\varepsilon+\eta\), with \(t=E_0-A\). The signal is then proportional to

\[
n_Ra_RF(E_0-A_R)+n_Pa_PF(E_0-A_P).
\]

Dividing the second term by the first gives the contamination relative to the true radical signal:

\[
\kappa(E_0)=\frac{n_Pa_P}{n_Ra_R}\,
\frac{F(E_0-A_P)}{F(E_0-A_R)} .
\]

If the whole signal is read as radical, the apparent density is \(n_R(1+\kappa)\).

## The electron distribution

Let \(k=k_BT\) be the filament temperature in energy units. The current leaving the surface along \(z\) is weighted by \(v_z\):

\[
dJ\propto v_z e^{-mv^2/2k}\,dv_xdv_ydv_z,\qquad v_z>0 .
\]

Since \(d(mv_z^2/2)=mv_zdv_z\), the normal energy has density \(e^{-\varepsilon_z/k}/k\). In the transverse plane \(dv_xdv_y=2\pi v_\perp dv_\perp\), which is again proportional to an energy interval, so the transverse energy has the same density. Their sum has density

\[
p(\varepsilon)=\int_0^\varepsilon \frac{e^{-\varepsilon_z/k}}{k}\,
\frac{e^{-(\varepsilon-\varepsilon_z)/k}}{k}\,d\varepsilon_z
=\frac{\varepsilon}{k^2}e^{-\varepsilon/k}.
\]

Each part has mean \(k\) and variance \(k^2\), so the total has mean \(2k\) and variance \(2k^2\).

Average the linear law over \(\varepsilon\) first, and call the result \(h(t)\). For \(t\ge0\) every electron is above threshold, and \(h=t+2k\). For \(t<0\) only \(\varepsilon>-t\) contributes. With \(\varepsilon=-t+kx\),

\[
h(t)=e^{t/k}\int_0^\infty x(-t+kx)e^{-x}dx=(2k-t)e^{t/k},
\]

because \(\int_0^\infty xe^{-x}dx=1\) and \(\int_0^\infty x^2e^{-x}dx=2\).

Now average \(h(t+\eta)\) over \(\eta\). Let \(\varphi\) be the standard normal density and \(\Phi\) its integral from \(-\infty\). The part \(\eta>-t\) gives

\[
(t+2k)\Phi(t/s)+s\varphi(t/s).
\]

In the part \(\eta<-t\), the exponential multiplies the Gaussian. Completing the square,

\[
\frac{\eta}{k}-\frac{\eta^2}{2s^2}
=\frac{s^2}{2k^2}-\frac{(\eta-s^2/k)^2}{2s^2}.
\]

Shift the variable by \(s^2/k\) and set \(c=-t/s-s/k\). This part becomes

\[
e^{t/k+s^2/2k^2}\left[\left(2k-t-\frac{s^2}{k}\right)\Phi(c)+s\varphi(c)\right].
\]

Since \(c^2/2=t^2/2s^2+t/k+s^2/2k^2\), the prefactor times \(\varphi(c)\) equals \(\varphi(t/s)\). Adding the two parts,

\[
\begin{aligned}
F(t)={}&(t+2k)\Phi(t/s)+2s\varphi(t/s)\\
&+\left(2k-t-\frac{s^2}{k}\right)
e^{t/k+s^2/2k^2}\,\Phi\!\left(-\frac ts-\frac sk\right).
\end{aligned}
\]

Two limits show what each spread does. For \(s\to0\), \(F\) returns to \(h\). For \(k\to0\), \(c\to-\infty\) and \(\Phi(c)\approx\varphi(c)/|c|\) with \(|c|\approx s/k\). The last term tends to \(-(s^2/k)(k/s)\varphi(t/s)=-s\varphi(t/s)\), leaving the purely Gaussian result \(t\Phi(t/s)+s\varphi(t/s)\).

Far below threshold, where \(-t-s^2/k\gg s\), the first two terms are negligible and the last \(\Phi\) is close to one:

\[
F(t)\approx\left(2k-t-\frac{s^2}{k}\right)e^{t/k+s^2/2k^2}.
\]

The tail is exponential, with a decay energy set by the filament temperature. The Gaussian spread multiplies the exponential by \(e^{s^2/2k^2}\), as a parent threshold lower by \(s^2/2k\) would, and reduces the factor in front of it by \(s^2/k\).

## How large it is

Take a gas at 20 mTorr and 500 K of which 5 % is O and the rest O₂. The ideal-gas law gives \(n_R=1.93\times10^{13}\) and \(n_P=3.67\times10^{14}\) cm⁻³. The sampling is assumed to keep their ratio, 19. With a slope ratio \(a_P/a_R=0.30\), the prefactor of \(\kappa\) is \(19\times0.30=5.70\). A 2300 K filament has \(k=0.198\) eV, and the instrumental spread is \(s=0.20\) eV. The total standard deviation is \(\sqrt{2k^2+s^2}=0.344\) eV; the full width at half maximum, found numerically, is 0.70 eV.

| Setting \(E_0\) (eV) | Contamination \(\kappa\) (%) |
|---:|---:|
| 16.0 | 0.0016 |
| 16.5 | 0.014 |
| 17.0 | 0.12 |
| 17.5 | 0.98 |
| 18.0 | 6.8 |

Solving \(\kappa=1\,\%\) numerically gives \(E_0=17.51\) eV, which is 1.11 eV below the parent threshold. There \(F=4.653\) eV for O and \(8.163\times10^{-3}\) eV for O₂, so

\[
\kappa=5.70\times\frac{8.163\times10^{-3}}{4.653}=0.010 .
\]

The apparent O density is \(1.95\times10^{13}\) instead of \(1.93\times10^{13}\) cm⁻³. At 25 eV the same formula gives 318 %. The linear law is doubtful so far above threshold, but the figure shows the scale of the problem without threshold selection.

The steepness follows from the tail formula. With \(F\approx E_0-A_R+2k\) for the radical,

\[
\frac{d\ln\kappa}{dE_0}\approx\frac1k
-\frac1{2k-t_P-s^2/k}-\frac1{E_0-A_R+2k},
\qquad t_P=E_0-A_P .
\]

At the 1 % setting this is \(5.05-0.77-0.21\approx4.1\) per eV. In this basic formula, doubling \(n_P/n_R\) therefore costs about \(\ln2/4.1=0.17\) eV of usable setting. An error in the energy scale matters equally: if the parent threshold is 0.1 eV lower than assumed, 1 % becomes 1.5 %.

A quoted width does not fix the contamination. A Gaussian with the same mean and variance as the full distribution predicts 0.30 % at the 1 % setting. At 2 eV below the parent threshold it predicts \(1.7\times10^{-5}\,\%\), against 0.023 % for the full distribution, an underestimate by more than a thousand. The full widths at half maximum are similar, 0.70 eV for the full distribution and 0.81 eV for the Gaussian, but the fast tails, which ionize the parent, differ greatly.

Reducing the instrumental spread has a limited return for the same reason. At fixed filament temperature, the 1 % setting lies 1.04, 1.11 and 1.53 eV below \(A_P\) for \(s=0.1\), 0.2 and 0.5 eV. Going from 0.2 to 0.1 eV gains 0.07 eV, because the thermal tail remains.

## Why a lower setting is cleaner, and when it is not

Let \(g(x)\) be the density of \(x=\varepsilon+\eta\). Differentiating the average of the positive part of \(t+x\) gives the fraction of electrons above threshold. Hence \(F'/F\) is the reciprocal of the mean excess energy of those electrons, and

\[
\frac{d\ln\kappa}{dE_0}=\frac{F'}{F}(E_0-A_P)-\frac{F'}{F}(E_0-A_R).
\]

This is positive if electrons above a higher cutoff have a smaller mean excess.

That holds when the slope of \(\ln g\) decreases with \(x\). Raising the cutoff from \(b\) to \(b'\) multiplies the distribution of excess energy \(y\) by a factor proportional to \(g(b'+y)/g(b+y)\). This factor then falls with \(y\), so weight moves to smaller excess.

The present \(g\) has the property. Differentiating its Gaussian factor gives \((\ln g)'=-\langle\eta\rangle_x/s^2\), where the average is over electrons of given \(x\), with weight proportional to \(e^{-\eta^2/2s^2}p(x-\eta)\). The slope of \(\ln p\), \(1/\varepsilon-1/k\), decreases with \(\varepsilon\). Raising \(x\) therefore moves weight to larger \(\eta\), \(\langle\eta\rangle_x\) rises, and the slope of \(\ln g\) falls. In this model, lowering \(E_0\) always reduces \(\kappa\), at the price of radical signal.

A small separate group of fast electrons breaks the rule. Suppose a fraction \(10^{-4}\) arrives with 10 eV extra, as an assumed example of stray electrons. At \(E_0=15.25\) eV they exceed the parent threshold by \(15.25+10-18.61+0.40=7.04\) eV on average. They contribute

\[
5.70\times10^{-4}\times\frac{7.04}{15.25-13.25+0.40}\approx0.17\,\% ,
\]

which is nearly all the contamination there. At \(E_0=11.75\) eV, below the atomic threshold, the contamination is 86 %: the wanted signal has nearly vanished while the stray electrons still ionize O₂. A signal that persists far below \(A_R\) is a warning of such electrons.

## What else enters the window

The basic formula assumes ground-state O₂ and one parent channel. The following additions are evaluated at the same 17.51 eV setting, with assumed strengths:

- **Metastable molecules.** If 10 % of O₂ carries 1.0 eV of electronic energy, with the same slope \(a_P\), its threshold falls by 1.0 eV. This adds 3.8 %.
- **Ion pairs.** With a slope of \(0.01a_P\), the mean excess is about \(17.51-17.20+0.40=0.71\) eV. The addition is \(5.70\times0.01\times0.71/4.65\approx0.87\,\%\).
- **Vibrational heat.** A Boltzmann population of harmonic levels at 1000 K, each lowering the threshold by its energy, adds 0.19 % (0.17 % with a spacing of 0.193 eV).
- **Stray electrons.** The group described above adds 0.11 %.

Added separately, these sources bring the total to 6.0 % rather than 1 %. In this example the excited O₂ adds about four times the contamination found when all O₂ is in its ground state. Including all four sources, the 1 % setting moves down to 16.88 eV. The O signal there is 0.87 of its value at 17.51 eV, so the added margin costs 13 % of the signal. Combined effects, such as ion pairs formed from metastable O₂ or vibrational heat in those molecules, are left out of this sum. Including them raises the total at 17.51 eV to about 6.4 %, leaves 1.2 % at 16.88 eV, and moves the 1 % setting to 16.80 eV. Rotational energy is also left out. If it lowers the threshold in the same way, it adds 0.22 % by itself at 500 K, slightly more than the vibrational term; with it and the combined effects the total is about 7.1 % and the 1 % setting is 16.75 eV.

The shape of the cross sections near threshold also enters. Replace \(E-A\) by \((E-A)^q\), with energies in eV and the same value 1 eV above threshold. Using \(q=1.127\), the Wannier exponent for two electrons leaving a singly charged ion, for both species changes 1 % to 0.72 %. Using \(q=2\) for the parent and \(q=1\) for O, as a model of a slow dissociative onset, gives 0.46 %. Both come from numerical integration over the two energy distributions. The size of the change depends on where the curves are matched: with \(q=2\) for the parent matched to the linear law 3 eV above threshold, the result is 0.15 %. The single linear law for O also leaves out O⁺ formed in excited states, which becomes possible about 3.3 eV above \(A_R\). At the 1 % setting this would add to the radical signal and lower \(\kappa\).

## Relation to a real instrument

The pressure, temperatures and 5 % atomic fraction are rough values for a low-pressure oxygen plasma; the slope ratio and the strengths of the added channels are round assumptions. The measured O₂ bond energy is roughly 5.1 eV, so the computed window is about a quarter of an electronvolt too wide. Settings should therefore be transferred as distances below the real parent threshold. At a fixed distance of 1.11 eV, the narrower window lowers \(F\) for O from 4.65 to about 4.4 eV and raises \(\kappa\) by about 6 % of its value. Another assumption to check is that sampling preserves \(n_P/n_R\): atoms lost on walls and O₂ accumulating in the ionizer both raise it. A tenfold rise multiplies \(\kappa\) by ten at a fixed setting. In the basic formula, lowering the setting by roughly \(\ln10/4.1\approx0.6\) eV restores the 1 % limit. With the stray electrons of the example no setting above \(A_R\) does, because their contribution, already above 0.1 % at 17.51 eV before the rise, grows as the setting is lowered toward \(A_R\).

## What to do

Calibrate \(E_0\) against a known threshold in the same ionizer, under the same emission conditions. Measure the fast tail as well as the width, by recording a stable gas well below its threshold. Then choose the highest setting that meets the contamination limit with excited parents included. For the assumptions used here that is about 1.7 eV below \(A_P\) with the four sources added separately, and 1.8 to 1.9 eV with combined effects and rotation included, not 1.1 eV.

A plasma-off measurement can remove part of the remainder. At a fixed setting, let \(r\) be the ratio of parent density in the ionizer with plasma on to that with plasma off. If the parent's internal states and the electron distribution are unchanged, the parent contribution scales by \(r\), and

\[
S_{\rm on}-rS_{\rm off}\propto n_Ra_RF(E_0-A_R).
\]

The subtraction also removes O⁺ from ion-pair formation and O⁺ made from the parent by stray electrons, since both scale with \(n_P\). It does not remove the excess from molecules excited by the plasma, because they are absent when the plasma is off. In the example that excess is the largest term, so subtraction does not replace the lower setting.
